\section*{Alternation of Si$^{1+}$ and Si$^{3+}$ at a Si(111) interface: problems and solutions}

\paragraph{Premises and conventions.}
The model crystal has the diamond structure with cubic lattice constant $a$. The unit normal $\hat{\mathbf z}=(1,1,1)/\sqrt3$ points from the crystal into the oxide and defines ``up''. Oxidation is the insertion of one oxygen atom into a Si--Si bond, which is then called bridged. Each silicon atom keeps its four bonds, and none leaves the network. An atom with $n$ bridged bonds has the formal oxidation number $n$ and is written Si$^{n+}$, so that Si$^{0}$ belongs to the crystal and Si$^{4+}$ to SiO$_2$. The number of Si$^{n+}$ atoms per unit area of the (111) plane is $N_n$.

Atoms and bonds are labelled by their positions in the unoxidised crystal, so the displacements caused by the oxygen do not enter the counts. A \emph{cut} is a plane parallel to (111) that lies between two neighbouring atomic planes. The interface is \emph{abrupt} over an area if there is a cut such that, in this area, all bonds crossing it or lying above it are bridged and all bonds below it are intact.

\subsection*{Problem 1. The stacking along [111]}

The diamond structure consists of a face-centred cubic lattice U with the primitive vectors
\begin{equation}
\mathbf t_1=\frac a2(0,1,1),\qquad \mathbf t_2=\frac a2(1,0,1),\qquad \mathbf t_3=\frac a2(1,1,0)
\end{equation}
and a copy L displaced by $\frac a4(1,1,1)$. The bonds from a U atom to its four L neighbours are
\begin{equation}
\begin{aligned}
\mathbf b_0&=\tfrac a4(1,1,1), & \mathbf b_1&=\tfrac a4(1,-1,-1),\\
\mathbf b_2&=\tfrac a4(-1,1,-1), & \mathbf b_3&=\tfrac a4(-1,-1,1).
\end{aligned}
\end{equation}
(a) Find the spacings of the atomic (111) planes and the number of bonds that each atom sends up and down. (b) Find the number $N_t$ of atoms per unit area in one plane.

\paragraph{Solution.}
(a) Each primitive vector has the same projection on the normal, so the U planes repeat with the period
\begin{equation}
d=\mathbf t_k\cdot\hat{\mathbf z}=\frac{a}{\sqrt3}.
\end{equation}
The bonds have the projections
\begin{equation}
\mathbf b_0\cdot\hat{\mathbf z}=\frac{3d}{4},\qquad
\mathbf b_k\cdot\hat{\mathbf z}=-\frac d4\quad(k=1,2,3).
\end{equation}
A U atom therefore has one bond up and three down. The bonds of an L atom are the opposite vectors, so it has three bonds up and one down. The spacings alternate between $d/4$ and $3d/4$. Two planes at the distance $d/4$ form a \emph{bilayer}, with U as its upper and L as its lower plane. Each atom has three bonds inside its bilayer, called internal bonds, and one bond to a neighbouring bilayer.

(b) The vectors
\begin{equation}\label{eq:inplane}
\begin{aligned}
\mathbf e_1&=\mathbf t_2-\mathbf t_1=\mathbf b_1-\mathbf b_2=\tfrac a2(1,-1,0),\\
\mathbf e_2&=\mathbf t_3-\mathbf t_1=\mathbf b_1-\mathbf b_3=\tfrac a2(1,0,-1)
\end{aligned}
\end{equation}
are perpendicular to $\hat{\mathbf z}$ and form a primitive basis together with $\mathbf t_1$. They thus span a cell that holds one atom of the plane. Since $\mathbf e_1\times\mathbf e_2=\frac{a^2}{4}(1,1,1)$,
\begin{equation}\label{eq:Nt}
N_t=\frac{1}{|\mathbf e_1\times\mathbf e_2|}=\frac{4}{\sqrt3\,a^2}
\end{equation}
for U and L planes alike. Two planes per period give the volume density $2N_t/d=8/a^3$, which is the eight atoms of the cubic cell.

\subsection*{Problem 2. The two abrupt interfaces}

Find the intermediate oxidation states, $n=1,2,3$, and their densities for each kind of cut, when one cut extends over the whole area.

\paragraph{Solution.}
The stacking has two kinds of gap, so there are two kinds of cut. In both, the atoms above the cut have four bridged bonds and are Si$^{4+}$. Bonds join neighbouring planes, so the atoms of the second and deeper planes below the cut have no bridged bond and are Si$^{0}$. The intermediate states are thus confined to the plane directly below the cut, where the oxidation number equals the number of upward bonds.

The \emph{one-bond cut} lies between two bilayers and crosses $N_t$ bonds per unit area. The plane below it is a U plane, whose atoms have one bridged bond and three intact ones:
\begin{equation}\label{eq:one}
N_1=N_t,\qquad N_2=0,\qquad N_3=0.
\end{equation}
The \emph{three-bond cut} lies inside a bilayer and crosses $3N_t$ bonds per unit area. The plane below it is an L plane, whose atoms have three bridged bonds and one intact bond:
\begin{equation}\label{eq:three}
N_1=0,\qquad N_2=0,\qquad N_3=N_t.
\end{equation}
Neither cut produces Si$^{2+}$, because no atom has two upward bonds.

\subsection*{Problem 3. An interface with both cuts}

The interface consists of abrupt terraces at arbitrary depths. A fraction $f$ of the area lies at three-bond cuts and the rest at one-bond cuts. Step edges are left out: each terrace is counted with the densities of an unbounded one. Find $N_1$, $N_3$, their sum and their ratio, and the mean oxidation number of the atoms in intermediate states.

\paragraph{Solution.}
Weighting \eqref{eq:one} and \eqref{eq:three} with their area fractions gives
\begin{equation}\label{eq:main}
N_1=(1-f)N_t,\qquad N_3=fN_t,\qquad N_2=0.
\end{equation}
The sum and the ratio $\rho$ are
\begin{equation}\label{eq:sum}
N_1+N_3=N_t=\frac{4}{\sqrt3\,a^2},\qquad
\rho=\frac{N_3}{N_1}=\frac{f}{1-f}\quad(f<1).
\end{equation}
The sum is independent of $f$ because either cut has one plane of $N_t$ atoms per unit area directly below it. The ratio increases monotonically with $f$ and determines it through $f=\rho/(1+\rho)$. The mean oxidation number of the intermediate states is
\begin{equation}\label{eq:mean}
\bar n=\frac{N_1+3N_3}{N_1+N_3}=1+2f.
\end{equation}

\subsection*{Problem 4. The advancing interface}

Assume growth plane by plane: the cut moves down by one atomic plane at a time, and each such move is completed over the whole area before the next begins. Let $Q$ be the number of oxygen atoms taken up per unit area, counted from a complete one-bond cut, and put $x=Q/(4N_t)$. Step edges are left out.

(a) Find $f(x)$ and $\rho(x)$. (b) Find the period in time for a constant uptake rate $J=dQ/dt$. (c) Find $f$ for an interface made of wide regions that each grow in this way at the same rate, but with offsets in $x$ spread uniformly over one period.

\paragraph{Solution.}
(a) In stage I the internal bonds of the top bilayer are bridged. In each converted cell the U atom goes from Si$^{1+}$ to Si$^{4+}$ and the L atom from Si$^{0}$ to Si$^{3+}$. The oxidation numbers rise by six in total, and each oxygen atom bridges a bond shared by two silicon atoms, so the cell takes up three oxygen atoms:
\begin{equation}
Q=3fN_t.
\end{equation}
Stage I ends at $f=1$. In stage II the bonds to the next bilayer are bridged. The L atom goes from Si$^{3+}$ to Si$^{4+}$, and the U atom beneath it from Si$^{0}$ to Si$^{1+}$. The rise by two corresponds to one oxygen atom per cell. The area already converted in this stage is the fraction $1-f$, so
\begin{equation}
Q=3N_t+(1-f)N_t.
\end{equation}
At $Q=4N_t$ the interface is again a complete one-bond cut, lower by $d$. The cycle has added $2N_t$ atoms of Si$^{4+}$ and $4N_t$ oxygen atoms per unit area, in the proportion of SiO$_2$. Solving for $f$ gives
\begin{equation}\label{eq:fx}
f(x)=
\begin{cases}
\dfrac{4x}{3}, & 0\le x\le\dfrac34,\\[2ex]
4(1-x), & \dfrac34\le x\le1,
\end{cases}
\qquad f(x+1)=f(x).
\end{equation}
Insertion into \eqref{eq:sum} yields
\begin{equation}\label{eq:rhox}
\rho(x)=
\begin{cases}
\dfrac{4x}{3-4x}, & 0\le x<\dfrac34,\\[2ex]
\dfrac{4(1-x)}{4x-3}, & \dfrac34<x\le1.
\end{cases}
\end{equation}
The ratio rises from zero, diverges at $x=3/4$, where $N_1$ vanishes, and returns to zero at $x=1$. It thus oscillates once per consumed bilayer while $N_1+N_3$ stays at $N_t$.

(b) With $Q=Jt$ one has $x=t/T$, where the period $T$ and the mean speed $v$ at which the crystal recedes are
\begin{equation}\label{eq:T}
T=\frac{4N_t}{J},\qquad v=\frac dT=\frac{Ja^3}{16}.
\end{equation}
Stage I lasts $3T/4$ and stage II lasts $T/4$. Differentiating \eqref{eq:main} with \eqref{eq:fx} gives
\begin{equation}\label{eq:rates}
\frac{dN_3}{dt}=-\frac{dN_1}{dt}=
\begin{cases}
J/3 & \text{in stage I},\\
-J & \text{in stage II}.
\end{cases}
\end{equation}

(c) The area average runs over a full period of \eqref{eq:fx}, and the integral of a periodic function over a period does not depend on its starting point:
\begin{equation}\label{eq:avg}
\int_0^1 f(x+u)\,du=\int_0^{3/4}\frac{4u}{3}\,du+\int_{3/4}^1 4(1-u)\,du=\frac38+\frac18=\frac12.
\end{equation}
This interface has $\rho=1$ at all times, and its sum is still $N_t$. The oscillation therefore rests on the premise that the regions advance in step, whereas the fixed sum holds without it.

\subsection*{Problem 5. The step edges of an island}

In stage I, let the converted U atoms form rhombic islands of $m\times m$ atoms with sides along $\mathbf e_1$ and $\mathbf e_2$. All three internal bonds of these atoms are bridged, and the other internal bonds are intact. No L atom is bonded to two islands, and $f$ is the fraction of U atoms that belong to islands. Count the intermediate states with the edges included, and recover \eqref{eq:main} as a limit.

\paragraph{Solution.}
Label the U atom at $i\mathbf e_1+j\mathbf e_2$ by $(i,j)$, and let an island occupy $1\le i,j\le m$. Give the same label to the L atom reached from it along $\mathbf b_1$. By \eqref{eq:inplane}, this L atom is bonded to the U atoms $(i,j)$, $(i+1,j)$ and $(i,j+1)$. Its downward bond is intact, so its oxidation number is the number of these three atoms that lie in the island.

\begin{itemize}
\item Three lie in the island for $1\le i,j\le m-1$, which gives $(m-1)^2$ atoms of Si$^{3+}$.
\item Two lie in it for $i=m$, $1\le j\le m-1$, and for $j=m$, $1\le i\le m-1$, which gives $2(m-1)$ atoms of Si$^{2+}$.
\item One lies in it for $i=0$, $1\le j\le m$, for $j=0$, $1\le i\le m$, and for $i=j=m$, which gives $2m+1$ atoms of Si$^{1+}$.
\end{itemize}
These atoms account for all bridged internal bonds of the island:
\begin{equation}
3(m-1)^2+4(m-1)+(2m+1)=3m^2.
\end{equation}
There are $fN_t/m^2$ islands per unit area, and the U atoms outside them remain Si$^{1+}$. Hence
\begin{equation}\label{eq:edge}
\frac{N_1}{N_t}=1-f+f\,\frac{2m+1}{m^2},\qquad
\frac{N_2}{N_t}=2f\,\frac{m-1}{m^2},\qquad
\frac{N_3}{N_t}=f\,\frac{(m-1)^2}{m^2},
\end{equation}
and
\begin{equation}\label{eq:edgesum}
N_1+N_3=N_t\left(1+\frac{2f}{m^2}\right).
\end{equation}
For $m\to\infty$ these expressions reduce to \eqref{eq:main} and \eqref{eq:sum}. For islands of this shape the edges change each density at order $1/m$, and the terms of that order cancel in $N_1+N_3$.

\subsection*{Problem 6. The half-converted bilayer}

The top bilayer is half converted: its internal bonds are bridged over the fraction $f=0.5$ of the area, and the rest of the interface lies at the one-bond cut above it. Take an assumed lattice constant $a=0.54$~nm and an assumed constant uptake rate $J=2$~nm$^{-2}$\,s$^{-1}$. The numerical results are those of this model.

(a) With step edges left out, find the densities, their ratio and the mean oxidation number of the bilayer. (b) Locate this state in the cycle of Problem 4 and follow it to the end of the cycle. (c) Repeat the count of the densities for the islands of Problem 5, with an assumed size $m=20$.

\paragraph{Solution.}
(a) The bilayer period is $d=0.312$~nm, and \eqref{eq:Nt} gives $N_t=7.92$~nm$^{-2}$. From \eqref{eq:main},
\begin{equation}
N_1=N_3=\frac{N_t}{2}=\frac{2}{\sqrt3\,a^2}=3.96\ \mathrm{nm^{-2}},\qquad \rho=1.
\end{equation}
By \eqref{eq:mean} the intermediate states have $\bar n=2$, although no Si$^{2+}$ is present. Half of the U atoms are Si$^{1+}$ and half are Si$^{4+}$; half of the L atoms are Si$^{0}$ and half are Si$^{3+}$. The mean oxidation number of the whole bilayer is thus $(1+4+0+3)/4=2$, half that of SiO$_2$.

(b) The state belongs to stage I, so \eqref{eq:fx} gives $x=3/8$. The oxygen taken up since the start of the cycle is
\begin{equation}
Q=\frac32N_t=11.9\ \mathrm{nm^{-2}}.
\end{equation}
From \eqref{eq:T}, $T=15.8$~s and $v=0.0197$~nm/s. Equations \eqref{eq:main}, \eqref{eq:fx} and \eqref{eq:rhox} give the course of the cycle, with the half-converted bilayer in the second row:
\begin{center}
\begin{tabular}{cccccc}
\hline
$x$ & $t$ (s) & $f$ & $N_1$ (nm$^{-2}$) & $N_3$ (nm$^{-2}$) & $\rho$\\
\hline
$0$ & $0$ & $0$ & 7.92 & $0$ & $0$\\
$3/8$ & 5.94 & $1/2$ & 3.96 & 3.96 & $1$\\
$3/4$ & 11.9 & $1$ & $0$ & 7.92 & $\infty$\\
$7/8$ & 13.9 & $1/2$ & 3.96 & 3.96 & $1$\\
$1$ & 15.8 & $0$ & 7.92 & $0$ & $0$\\
\hline
\end{tabular}
\end{center}
Equal densities recur at $x=7/8$, half a period later, and they also hold for the staggered interface of \eqref{eq:avg}. The rate of change distinguishes the three cases. By \eqref{eq:rates}, $N_3$ rises at $J/3=0.667$~nm$^{-2}$\,s$^{-1}$ in the half-converted bilayer and falls three times as fast at $x=7/8$; on the staggered interface it is constant.

(c) The islands have the side $m|\mathbf e_1|=ma/\sqrt2=7.64$~nm. For $f=1/2$, \eqref{eq:edge} becomes
\begin{equation}
\begin{aligned}
N_1&=\frac{(m+1)^2}{2m^2}\,N_t=4.37\ \mathrm{nm^{-2}},\\
N_2&=\frac{m-1}{m^2}\,N_t=0.376\ \mathrm{nm^{-2}},\\
N_3&=\frac{(m-1)^2}{2m^2}\,N_t=3.57\ \mathrm{nm^{-2}}.
\end{aligned}
\end{equation}
The ratio and, by \eqref{eq:edgesum}, the sum are
\begin{equation}
\rho=\left(\frac{m-1}{m+1}\right)^2=0.819,\qquad
N_1+N_3=\left(1+\frac1{m^2}\right)N_t=7.94\ \mathrm{nm^{-2}}.
\end{equation}
The edges of these islands lower the ratio by 18\,\% and raise the sum by 0.25\,\%. In the limit of wide islands the half-converted bilayer has $N_1=N_3=2/(\sqrt3\,a^2)$, with the same sum $N_t$ as at every other point of the cycle.